# Size consistency of linear and nonlinear extrapolations

## Statement

Let $E_X$ be energies at cardinal numbers $X=3,4,5$, with last increment $d=E_4-E_5$ and drop between increments $u=(E_3-E_4)-d$. Noninteracting fragments $A$ and $B$ are taken to have energy $A_X+B_X$ in each basis.

A fixed-weight rule $L[E]=\sum_X w_XE_X$ is additive. The Aitken rule

$$T[E]=E_5-d^2/u$$

is extensive for identical copies, but for positive $d$ and $u$ it has the defect

$$\Delta=T[A+B]-T[A]-T[B]=\frac{(d_Au_B-d_Bu_A)^2}{u_Au_B(u_A+u_B)}\ge0.\tag{1}$$

Applying $T$ amounts to fitting $E_X=E_\infty+t\,q^{X-5}$ with a free exponent $\gamma=-\ln q$. The defect vanishes if and only if the fragments' exponents agree.

## Model of sodium

Assign Na⁺ the core energy $C_X$ and Na the energy $C_X+V_X$, where

$$C_X=C_\infty+t_Cq_C^{X-5},\qquad V_X=-I+t_Vq_V^{X-5}.$$

Assume $t_C=$ 0.5 eV, $q_C=$ 0.5, $t_V=$ 0.01 eV, $q_V=$ 0.25 and a limiting ionisation energy $I=$ 5 eV. All numbers below belong to this model. Core and valence terms add like the fragments in (1).

## A wrong attempt

**The following is wrong: it extrapolates atom and ion with separately fitted exponents.** In each basis,

$$I_X=E_X(\mathrm{Na^+})-E_X(\mathrm{Na}).\tag{W1}$$

Extrapolate term by term:

$$I=T[\mathrm{Na^+}]-T[\mathrm{Na}].\tag{W2}$$

The fits give $\gamma=$ 0.693 for Na⁺ and 0.748 for Na, with corrections $d^2/u$ of 0.500 and 0.476 eV. The wrong answer is 4.966 eV.

## Symptom

The values $I_3,I_4,I_5$ rise through 4.840, 4.960 and 4.990 eV, yet the supposed limit lies below $I_5$. Moreover, adding a distant, noninteracting Na⁺ ion to both states leaves every $I_X$ unchanged but moves the answer to 4.963 eV.

## Faulty line

Line (W2) treats $T$ as linear. The Na sequence contains two exponentials, and its single fitted exponent differs from that of Na⁺. The same core is therefore extrapolated differently in the two states and fails to cancel.

## Mended derivation

For a single exponential with $0<q<1$,

$$d=t\,\frac{1-q}{q},\qquad u=t\,\frac{(1-q)^2}{q^2},$$

so $d^2/u=t$, $T[E]=E_\infty$ and $d/u=q/(1-q)$.

Fixed weights distribute over a sum, giving $L[A+B]=L[A]+L[B]$. The differences $d$ and $u$ are linear too, so $T[kE]=kT[E]$ for $k\ne0$. For unlike fragments,

$$\Delta=\frac{d_A^2}{u_A}+\frac{d_B^2}{u_B}-\frac{(d_A+d_B)^2}{u_A+u_B}.$$

Over the common denominator the numerator is

$$(d_A^2u_B+d_B^2u_A)(u_A+u_B)-(d_A+d_B)^2u_Au_B=(d_Au_B-d_Bu_A)^2,$$

which proves (1). It vanishes when $d_A/u_A=d_B/u_B$, that is, $q_A=q_B$.

For sodium, subtract first. The core cancels in $I_X=-V_X$, leaving a single exponential, and $T[-V]=I$.

Alternatively, use one common $q$ for both states. The rule $L[E]=E_5-qd/(1-q)$ then has fixed weights, and

$$L[\mathrm{Na^+}]-L[\mathrm{Na}]=I-t_V+\frac{q}{1-q}\,d_V.\tag{2}$$

This is independent of core and spectators, and equals $I$ for $q=q_V$.

## Size of the error

By (1), the wrong attempt yields

$$T[C]-T[C+V]=-T[V]-\Delta=I-\Delta.$$

It is too low by $\Delta=$ 33.9 meV, which is 3.4 times the error $t_V$ of the unextrapolated $I_5$. With the common choice $q=q_C$, equation (2) is too high by 20 meV: additivity removes the dependence on spectators, while accuracy still requires the exponent of the difference.